# Bending of two bonded layers with equal biaxial modulus

Two flat layers, of thicknesses $a$ and $b$, are bonded together without slip. If they were separated, layer $a$ would be shorter than layer $b$ by the strain $e$, equally in every in-plane direction and uniformly through its thickness. Such a mismatch arises when a deposited layer contracts more than its substrate on cooling. Both layers are isotropic and linearly elastic, no external load acts, and both have the same biaxial modulus $M=E/(1-\nu)$, where $E$ is Young's modulus and $\nu$ is Poisson's ratio. This is the modulus that connects stress and elastic strain when both are equal in all in-plane directions. The curvature $\kappa$ is counted positive when the stack is concave on the side of $a$.

Dimensions and symmetry, together with the superposition of the effects of thin slices, fix the form of $\kappa$ up to one number. Since $M$ is the only quantity that contains a unit of force, it cannot appear in a curvature, and linearity makes $\kappa$ proportional to $e$. Let $h=a+b$, and let $z$ be the height above the mid-plane of the whole stack, increasing towards $a$. With equal moduli the stack responds as one homogeneous plate. A slice at height $z$ that would like to contract by $e$ pulls on this plate with a force per width $Me\,dz$. That force is equivalent to the same force in the mid-plane together with a moment $Mez\,dz$. By reflection symmetry, the force in the mid-plane causes no bending. The moment works against a bending stiffness that is proportional to $Mh^3$, so

$$\kappa=\frac{C\,e}{h^3}\int_a z\,dz ,$$

where $C$ is a pure number and the integral covers layer $a$. This layer is centred at $z=h/2-a/2=b/2$ and has thickness $a$, so the integral is $ab/2$. The form is therefore $\kappa=C\,eab/(2h^3)$, and the balance of forces and moments must supply $C$.

Take the free length of $b$ as the reference. The free strain $f$ is then $-e$ in $a$ and zero in $b$. The actual in-plane strain varies linearly with height, as $\varepsilon_0-\kappa z$. The minus sign is there because the upper side is shortened when the stack is concave upwards. The elastic strain $p$ and the stress $\sigma$ are

$$p=\varepsilon_0-\kappa z-f,\qquad \sigma=Mp .$$

Without external load the total force per width vanishes. The term in $z$ integrates to zero over the whole stack, which leaves

$$0=\int_{-h/2}^{h/2}p\,dz=\varepsilon_0h+ea,\qquad \varepsilon_0=-\frac{ea}{h}.$$

The total moment vanishes too. Here the constant $\varepsilon_0$ drops out by symmetry, and $\int z^2dz=h^3/12$:

$$0=\int_{-h/2}^{h/2}zp\,dz=-\frac{\kappa h^3}{12}+e\int_a z\,dz=-\frac{\kappa h^3}{12}+\frac{eab}{2}.$$

Hence $C=12$, and

$$\boxed{\kappa=\frac{6eab}{(a+b)^3}}$$

No assumption about the ratio $a/b$ was made. The result is also more than a plate approximation, because it belongs to a solution of three-dimensional linear elasticity. Consider the displacements

$$u=(\varepsilon_0-\kappa z)x,\quad v=(\varepsilon_0-\kappa z)y,\quad w=\tfrac12\kappa(x^2+y^2)+g(z).$$

The shear strain $\tfrac12(\partial u/\partial z+\partial w/\partial x)=\tfrac12(-\kappa x+\kappa x)$ is zero, and so are the other two. With an isotropic free strain, the normal stress on planes of constant $z$ vanishes if

$$g'(z)=f-\frac{2\nu}{1-\nu}\,p ,$$

which can be integrated through each layer with $g$ continuous at the interface. The remaining stresses are $\sigma_{xx}=\sigma_{yy}=Mp(z)$. They do not vary with $x$ or $y$, so the equilibrium equations hold, and both faces are free of load. Poisson's ratio enters only through $g$, and it may differ between the layers as long as $M$ is the same.

The solution falls short at the rim. There the stress $Mp(z)$ should vanish at every height, but only its force and moment do. By Saint-Venant's principle the correction is concentrated in an edge zone whose width is of the order of $h$. If the two Poisson ratios are equal as well, the formula thus holds for any thickness ratio within linear elasticity and away from the edge. If they differ, the layers differ in the modulus $M/(1+\nu)$ that governs the edge zone, and the curvature of the whole interior of a disc of radius $R$ shifts by a small fraction proportional to $h/R$ (about $0.026\,h/R$ for $\nu=0.10$ in $a$, $0.35$ in $b$ and $a/b=2/7$). The formula is then exact only in the limit of a wide plate.

The stresses follow by inserting $\varepsilon_0$ and $\kappa$. In layer $a$, $\varepsilon_0+e=e(h-a)/h=eb/h$, so $\sigma=M(eb/h-\kappa z)$. At its free face, $z=h/2$ and

$$\sigma_a^{\rm face}=Me\left(\frac bh-\frac{3ab}{h^2}\right)=\frac{Meb(b-2a)}{h^2}.$$

At the interface, $z=h/2-a=(b-a)/2$ and

$$\sigma_a^{\rm int}=Meb\,\frac{h^2-3a(b-a)}{h^3}=\frac{Meb(4a^2-ab+b^2)}{h^3}.$$

In layer $b$, $\sigma=M(-ea/h-\kappa z)$. The same two substitutions, with $z=(b-a)/2$ and $z=-h/2$, give

$$\sigma_b^{\rm int}=-\frac{Mea(a^2-ab+4b^2)}{h^3},\qquad \sigma_b^{\rm face}=\frac{Mea(2b-a)}{h^2}.$$

The stress jumps by $Me$ across the interface, as it must, since the total strain is continuous there and the free strain jumps by $e$. For $e>0$ layer $a$ is in tension at the interface, but bending relieves this tension towards the free face and reverses it there when $a>b/2$. The free face of $b$ is in tension as long as $a<2b$, although $b$ as a whole is compressed. A search for possible cracks therefore has to include the back of the substrate.

For a thin layer, $a\ll b$, the curvature tends to the Stoney value $6ea/b^2$. At any thickness

$$\kappa=\frac{6ea}{b^2}\left(1+\frac ab\right)^{-3}\simeq\frac{6ea}{b^2}\left(1-\frac{3a}{b}\right),$$

where the last form holds to first order in $a/b$. A layer of one hundredth of the substrate thickness already lowers the curvature by about 3 % relative to the thin-film value.

The curvature has a maximum in two different comparisons. If the total thickness $h$ is held fixed, the product $ab$ is greatest at $a=b=h/2$, where $\kappa=3e/(2h)$. If the substrate thickness $b$ is held fixed and $a$ grows,

$$\frac{\partial\kappa}{\partial a}=6eb\,\frac{(a+b)-3a}{h^4}=\frac{6eb(b-2a)}{h^4},$$

and the maximum is $\kappa=8e/(9b)$ at $a=b/2$. This is the thickness at which the free face of $a$ carries no stress. Comparison with $\sigma_a^{\rm face}$ gives

$$\frac{\partial\kappa}{\partial a}=\frac{6\,\sigma_a^{\rm face}}{Mh^2}.$$

The relation has a direct meaning. A new slice of thickness $da$, stretched to fit the face, carries the stress $\sigma_a^{\rm face}$. Once bonded and released, it pulls on the stack with the lever arm $h/2$ and adds the moment $\sigma_a^{\rm face}(h/2)\,da$. Division by the stiffness $Mh^3/12$ gives the increment above. A slice that fits without stress adds no bending, and beyond $a=b/2$ new slices are compressed and flatten the stack.

The stored elastic energy limits what separation of the layers can draw upon. With equal stresses in two directions, the energy per volume is $\tfrac12(\sigma p+\sigma p)=Mp^2$. In the energy per area, one factor $p$ is written out, and the two balance conditions remove the terms with $\varepsilon_0$ and $\kappa$:

$$U=M\int p(\varepsilon_0-\kappa z-f)\,dz=Me\int_a p\,dz=Me\left(\frac{eab}{h}-\frac{\kappa ab}{2}\right).$$

Inserting $\kappa$ and using $h^2-3ab=a^2-ab+b^2$ gives

$$U=\frac{Me^2ab\,(a^2-ab+b^2)}{h^3}.$$

After complete separation both layers are flat and free of stress, so $U$ is all the elastic energy that this process can release. If the fracture energy per area exceeds $U$, stored energy alone cannot pay for separation of the whole interface. This does not exclude a local debond or a crack through layer $a$, whose energy release depends on the geometry of the crack.

If the moduli are $M_a$ and $M_b$, the mid-plane loses its special role and the balance must be made layer by layer. Let $a$ carry a tensile force $P$ per width and $b$ the force $-P$, each acting at the middle of its layer. These lines are $h/2$ apart, and the moment $Ph/2$ is balanced by the bending of the two layers:

$$\frac{Ph}{2}=\frac{\kappa}{12}\left(M_aa^3+M_bb^3\right).$$

At the interface the strains of the two layers must agree. In $a$ it lies $a/2$ below the middle, in $b$ it lies $b/2$ above the middle, so

$$-e+\frac{P}{M_aa}+\frac{\kappa a}{2}=-\frac{P}{M_bb}-\frac{\kappa b}{2}.$$

Eliminating $P$ gives

$$\kappa=\frac{e}{S},\qquad S=\frac h2+\frac{1}{6h}\left(M_aa^3+M_bb^3\right)\left(\frac1{M_aa}+\frac1{M_bb}\right).$$

With $n=M_a/M_b$, the product of the two brackets is $a^2+b^2+na^3/b+b^3/(na)$. At $n=1$ this gives $S=(a^3+b^3+3abh)/(6ab)=h^3/(6ab)$, which is the earlier result. The derivative at the same point is $\partial S/\partial\ln n=(a^4-b^4)/(6abh)$, so

$$\left.\frac{\partial\ln\kappa}{\partial\ln n}\right|_{n=1}=\frac{b^4-a^4}{h^4}.$$

For equal thicknesses a small difference of moduli has no effect to first order. For a thin layer the sensitivity tends to one, because the layer's pull is proportional to its own modulus.

A limit of another kind is set by deflection. A flat disc cannot become part of a sphere without stretching, and linear theory omits this. Let a disc of radius $R$ take the shape $w=\kappa r^2/2$, and let both layers have the same Poisson ratio. With the radial displacement $u_r$, the membrane strains are $\varepsilon_r=u_r'+w'^2/2$ and $\varepsilon_\theta=u_r/r$, so that $(r\varepsilon_\theta)'-\varepsilon_r=-\kappa^2r^2/2$. Equilibrium requires $\sigma_\theta=(r\sigma_r)'$, and the rim is free. The trial form $\sigma_r=A(R^2-r^2)$ gives $\sigma_\theta=A(R^2-3r^2)$. By Hooke's law and equilibrium, $E[(r\varepsilon_\theta)'-\varepsilon_r]=r(\sigma_r+\sigma_\theta)'=-8Ar^2$, hence $A=E\kappa^2/16$.

The stretching energy per area is $h(\sigma_r^2+\sigma_\theta^2-2\nu\sigma_r\sigma_\theta)/(2E)$. Averaged over the disc, the two squares give $A^2R^4/3$ and $A^2R^4$, while the mixed term averages to zero. The mean is therefore $\tfrac{h}{2E}\cdot\tfrac43A^2R^4=Eh\kappa^4R^4/384$. Let $\kappa_0$ now denote the linear result. A departure from it costs the bending energy $Mh^3(\kappa-\kappa_0)^2/12$. The sum is stationary when

$$\frac{Mh^3}{6}(\kappa-\kappa_0)+\frac{Eh\kappa^3R^4}{96}=0,$$

and with $E/M=1-\nu$

$$\kappa_0=\kappa\left[1+(1-\nu)\left(\frac{\kappa R^2}{4h}\right)^2\right].$$

The linear formula thus needs $\kappa R^2/(4h)\ll1$, which means a bow $\kappa R^2/2$ well below $2h$. The cubic law is itself only the leading correction. It imposes a spherical shape, so it overstates the reduction at larger deflection, and once $\kappa_0R^2/(4h)$ exceeds roughly 1.6 (for $\nu=0.17$) the disc leaves the axisymmetric shape and curves more strongly in one direction.

As an example, a polycrystalline 3C-SiC layer of 100 µm is deposited from the vapour at 1300 °C on a 4H-SiC disc, 350 µm thick and 50 mm in diameter, and cooled to 20 °C. For a substrate cut near the basal plane and a layer with random or (111) texture, the two forms of SiC have similar stiffness, and 570 GPa is a rough common biaxial modulus. A (100)-textured layer would be much softer, about 430 GPa, which would lower the curvature by some 13 %. The mean difference of thermal expansion, 0.10 ppm/K, is an assumed value in both size and sign, chosen such that the deposited layer contracts more. The true difference between the polytypes is poorly known; it may be several times smaller or of opposite sign. The mismatch strain is $e=0.10\times10^{-6}\times1280=1.28\times10^{-4}$, and

$$\kappa=\frac{6(1.28\times10^{-4})(1.0\times10^{-4})(3.5\times10^{-4})}{(4.5\times10^{-4})^3}\ \mathrm{m^{-1}}=0.295\ \mathrm{m^{-1}}.$$

The radius of curvature is 3.4 m and the bow is $\tfrac12(0.295)(0.025)^2\ \mathrm m=92$ µm. The thin-film value would be 0.627 m⁻¹, too large by a factor of 2.1. On the same substrate the greatest curvature, 0.325 m⁻¹, would be reached with a layer of 175 µm.

The stress scale $Me$ is 73 MPa. Layer $a$ is in tension throughout, with 36 MPa at the interface and 19 MPa at its free face. The substrate goes from −37 MPa at the interface to a tension of 22 MPa at its back. The stored energy is 0.35 J/m², about 3.5 % of a fracture energy of 10 J/m², which is a rough order of magnitude for SiC. For a bond of that strength, the thermal stress in this model cannot pay for complete separation; a bond weaker than 0.35 J/m² would not have this protection.

Real layers depart from these assumptions in several ways. Moduli of 540 GPa for the layer and 600 GPa for the substrate lower the curvature by 3.9 %, in line with the sensitivity $0.36$ times $\ln0.9=-0.105$. Large deflection matters little here: $\kappa R^2/(4h)=0.10$, and the cubic law lowers the curvature by 0.85 %. A numerical solution of the von Kármán plate equations for axisymmetric deflection, which leaves the radial profile free, lowers the area-mean curvature by 0.84 %. The disc is small, however. On a wafer of 150 mm with the same layers, $\kappa R^2/(4h)$ from the linear curvature would be nine times larger, about 0.9, and the curvature would fall more than 20 % below the linear value. The edge zone, of width about $h$, takes up some 2 % of the radius.

Stress that arises during deposition can weigh more. If every slice is deposited with the same stress $\sigma_g$ and the stack bends freely while it grows, the increment derived above is integrated over the growing total thickness $t$:

$$\kappa_g=\int_b^h\frac{6\sigma_g}{Mt^2}\,dt=\frac{6\sigma_g}{M}\left(\frac1b-\frac1h\right)=\frac{6\sigma_ga}{Mbh}.$$

An assumed tension of 10 MPa adds 0.067 m⁻¹, or 23 % of the thermal curvature. If the disc is instead held flat during growth and released afterwards, the mismatch $\sigma_g/M$ is uniform and the boxed formula gives 0.040 m⁻¹. The expansion difference is a further uncertainty, since it is a small difference of two larger quantities and the thermal curvature is proportional to it. Creep at high temperature, which would relax part of the stress, is left out. For this pair of materials, the growth stress and the expansion difference therefore have to be known well before the total curvature can be predicted to a few per cent. The numerical output lists the inputs and the main results of the example.

## Table of computed values

```
INPUTS (rough typical values)
top layer thickness a        100 um
bottom layer thickness b     350 um
total thickness h            450 um
disc diameter                50 mm
common biaxial modulus       570 GPa
Poisson ratio                0.17
deposition temperature       1300 C
final temperature            20 C
expansion difference         0.10 ppm/K
RESULTS
mismatch strain e            1.280e-04
curvature                    0.2950 1/m
radius of curvature          3.390 m
bow at disc centre           92.2 um
thin-film curvature          0.6269 1/m
exact / thin-film            0.4705
max curvature at fixed b     0.3251 1/m
max curvature at fixed h     0.4267 1/m
stress scale M e             72.96 MPa
stress, a, free face         18.92 MPa
stress, a, interface         35.73 MPa
stress, b, interface         -37.23 MPa
stress, b, free face         21.62 MPa
stored elastic energy        0.3497 J/m2
rough fracture energy        10 J/m2
stored / fracture energy     0.0350
NEGLECTED EFFECTS
unequal moduli, a and b      540, 600 GPa
curvature, unequal moduli    0.2835 1/m
change, unequal moduli       -3.88 %
kappa R^2/(4h)               0.1024
large deflection, cubic law  -0.849 %
large deflection, plate eqs  -0.839 %
assumed growth stress        10 MPa
curvature from growth stress 0.0668 1/m
growth / thermal curvature   22.7 %
edge zone h/R                1.8 %
```
